\section*{Lagrangian descriptor of a linear saddle}

\subsection*{1. Premises and conventions}

\begin{itemize}
\item The motion is classical. One degree of freedom is a saddle, and $n$ others are harmonic bath modes. All are uncoupled.
\item The saddle has the dimensionless canonical coordinates $x$ and $y$. Bath mode $k$ has the dimensionless canonical coordinates $Q_k$ and $P_k$. The constant $\hbar$ is the unit of action.
\item With energy measured from the saddle point, and with $\lambda>0$ and $\omega_k>0$, the Hamiltonian is
\begin{equation}
\frac{H}{\hbar}=\lambda xy+\sum_{k=1}^{n}\frac{\omega_k}{2}\left(Q_k^2+P_k^2\right).
\label{eq:H}
\end{equation}
\item The descriptor is taken in these coordinates, over a finite window $-\tau\le t\le\tau$, with a fixed exponent $0<p<1$:
\begin{equation}
M=\int_{-\tau}^{\tau}\Big[|\dot x|^p+|\dot y|^p+\sum_k\big(|\dot Q_k|^p+|\dot P_k|^p\big)\Big]dt .
\label{eq:M}
\end{equation}
It is a function of the phase-space point occupied at $t=0$, marked by the index 0.
\end{itemize}
The integrand is a sum, so $M=M_s+M_b$, with a saddle part $M_s$ and a bath part $M_b$.

\subsection*{2. Flow and invariant manifolds}

Hamilton's equations $\dot x=\partial(H/\hbar)/\partial y$ and $\dot y=-\partial(H/\hbar)/\partial x$ give
\begin{equation}
\dot x=\lambda x,\qquad \dot y=-\lambda y,
\end{equation}
with the solution
\begin{equation}
x(t)=x_0e^{\lambda t},\qquad y(t)=y_0e^{-\lambda t}.
\label{eq:flow}
\end{equation}
The set $\mathcal N=\{x=y=0\}$, with any bath state, is invariant. A point approaches $\mathcal N$ for $t\to+\infty$ if and only if $x_0=0$, because $|x|$ grows without bound otherwise. Reversing time exchanges the roles of $x$ and $y$. Hence
\begin{equation}
W^s=\{x=0\},\qquad W^u=\{y=0\}
\end{equation}
are the stable and unstable manifolds of $\mathcal N$.

\subsection*{3. The descriptor integral}

From (\ref{eq:flow}), $|\dot x|^p=\lambda^p|x_0|^pe^{p\lambda t}$ and $|\dot y|^p=\lambda^p|y_0|^pe^{-p\lambda t}$. First integrate over the forward half of the window:
\begin{equation}
M_s^{+}=\frac{\lambda^{p-1}}{p}\Big[|x_0|^p\big(e^{p\lambda\tau}-1\big)+|y_0|^p\big(1-e^{-p\lambda\tau}\big)\Big].
\label{eq:fwd}
\end{equation}
The substitution $t\to-t$ turns the backward half into the same expression with $x_0$ and $y_0$ exchanged:
\begin{equation}
M_s^{-}=\frac{\lambda^{p-1}}{p}\Big[|y_0|^p\big(e^{p\lambda\tau}-1\big)+|x_0|^p\big(1-e^{-p\lambda\tau}\big)\Big].
\end{equation}
In the sum, $|x_0|^p$ and $|y_0|^p$ both have the factor
\begin{equation}
\big(e^{p\lambda\tau}-1\big)+\big(1-e^{-p\lambda\tau}\big)=2\sinh(p\lambda\tau).
\end{equation}
Therefore
\begin{equation}
\boxed{M_s=S\left(|x_0|^p+|y_0|^p\right),\qquad
S=\frac{2\lambda^{p-1}}{p}\sinh(p\lambda\tau).}
\label{eq:Ms}
\end{equation}

The two halves weight the manifolds differently. In (\ref{eq:fwd}) the coefficient of $|x_0|^p$ divided by that of $|y_0|^p$ is
\begin{equation}
\frac{e^{p\lambda\tau}-1}{1-e^{-p\lambda\tau}}=e^{p\lambda\tau}.
\end{equation}
The forward integral thus emphasises $W^s$, and the backward integral emphasises $W^u$ by the same factor.

\subsection*{4. Minimum and slope on the manifolds}

\textbf{Coordinate lines.} Hold $y_0$ fixed. Since $S>0$, and $|x_0|^p$ is zero at $x_0=0$ and positive elsewhere, $M_s$ has its strict minimum on $W^s$. For $x_0\ne0$,
\begin{equation}
\frac{\partial M_s}{\partial x_0}=pS\,\mathrm{sgn}(x_0)\,|x_0|^{p-1}.
\label{eq:slope}
\end{equation}
The exponent $p-1$ is negative, so the slope tends to $+\infty$ from the right and to $-\infty$ from the left.

\textbf{General transverse curves.} Let a continuously differentiable curve $s\mapsto(x(s),y(s))$ cross $W^s$ at $s=0$, with $x(0)=0$, $x'(0)=a\neq0$ and $y(0)\ne0$. Consider
\begin{equation}
F(s)=S|x(s)|^p+R(s),
\label{eq:F}
\end{equation}
where $R$ is continuously differentiable near $s=0$. Since $|x(s)|/|s|\to|a|$,
\begin{equation}
\frac{F(s)-F(0)}{|s|}
=S\left(\frac{|x(s)|}{|s|}\right)^{p}|s|^{p-1}+\frac{R(s)-R(0)}{|s|}
\longrightarrow+\infty .
\label{eq:lemma}
\end{equation}
The first term diverges, while the second stays bounded. Two consequences follow.
\begin{enumerate}
\item $F(s)>F(0)$ for all sufficiently small $s\neq0$, so $s=0$ is a strict local minimum.
\item $F'(s)=pS|x|^{p-1}\mathrm{sgn}(x)\,x'(s)+R'(s)$ is unbounded near $s=0$, because $R'$ is bounded there.
\end{enumerate}
For $M_s$ itself, $R(s)=S|y(s)|^p$. This is continuously differentiable because $y(0)\neq0$. Exchanging $x$ and $y$ gives the same statements for $W^u$.

\textbf{Role of the exponent.} If (\ref{eq:Ms}) is evaluated at $p=1$, the slope along a coordinate line jumps from $-S$ to $+S$ and stays finite. The divergence rests on $p<1$.

\subsection*{5. Link to the dividing surface}

The product $J=x_0y_0$ is conserved by (\ref{eq:flow}). Along one trajectory with $J\ne0$, the inequality between arithmetic and geometric means gives
\begin{equation}
|x_0|^p+|y_0|^p\ge2|x_0y_0|^{p/2}=2|J|^{p/2},
\end{equation}
with equality if and only if $|x_0|=|y_0|$. Introduce a scaled displacement $\rho$ and a scaled momentum $\eta$ by
\begin{equation}
x=\frac{\rho+\eta}{\sqrt2},\qquad y=\frac{\eta-\rho}{\sqrt2}.
\label{eq:rot}
\end{equation}
Then $xy=(\eta^2-\rho^2)/2$ and $\rho=(x-y)/\sqrt2$.
\begin{itemize}
\item For $J>0$ the saddle energy is positive and the trajectory crosses the barrier. Its minimum of $M_s$ lies at $x_0=y_0$, which is the dividing surface $\rho=0$.
\item For $J<0$ the trajectory is turned back. Its minimum lies at $x_0=-y_0$, which is the turning point $\eta=0$.
\end{itemize}

\subsection*{6. Bath modes}

For one mode, with its index dropped, $\dot Q=\omega P$ and $\dot P=-\omega Q$. The solution is
\begin{equation}
Q=A\sin(\omega t+\varphi),\qquad P=A\cos(\omega t+\varphi),\qquad A^2=Q_0^2+P_0^2.
\end{equation}
With $\theta=\omega t+\varphi$ and $g(\theta)=|\cos\theta|^p+|\sin\theta|^p$,
\begin{equation}
M_b=\omega^{p-1}A^pG(\varphi),\qquad
G(\varphi)=\int_{\varphi-\omega\tau}^{\varphi+\omega\tau}g(\theta)\,d\theta .
\label{eq:Mb}
\end{equation}

\textbf{Growth with the window.} Put $u=\cos^2\theta$. Then $g=u^{p/2}+(1-u)^{p/2}$ is concave on $0\le u\le1$ and symmetric about $u=1/2$. Its minimum is 1, at the ends, and its maximum is $2^{1-p/2}$, at the centre. Hence
\begin{equation}
2\tau\,\omega^pA^p\le M_b\le2^{1-p/2}\,2\tau\,\omega^pA^p .
\label{eq:bounds}
\end{equation}
The bath part grows linearly in $\tau$, while $S$ grows exponentially. For fixed $(x_0,y_0)\neq(0,0)$ the ratio $M_b/M_s$ therefore tends to zero as $\tau\to\infty$.

\textbf{Regularity.} Since $g$ is continuous,
\begin{equation}
G'(\varphi)=g(\varphi+\omega\tau)-g(\varphi-\omega\tau)
\end{equation}
is continuous and bounded. Thus $M_b$ is continuously differentiable wherever $A>0$. At $A=0$ the factor $A^p$ has an unbounded slope of its own. That singularity marks the rest state of the mode and is independent of $x_0$ and $y_0$.

\textbf{Whole quarter periods.} The function $g$ has period $\pi/2$. With $u=\cos^2\theta$, its integral over one period is
\begin{equation}
\int_0^{\pi/2}g\,d\theta
=2\int_0^{\pi/2}\cos^p\theta\,d\theta
=\int_0^1u^{(p-1)/2}(1-u)^{-1/2}du
=B\!\left(\tfrac{p+1}{2},\tfrac12\right).
\end{equation}
Here $B$ is Euler's beta function. If $2\omega\tau$ is an integer multiple of $\pi/2$, that integer is $4\omega\tau/\pi$, and (\ref{eq:Mb}) becomes independent of $\varphi$:
\begin{equation}
M_b=\omega^pA^p\,\frac{4\tau}{\pi}\,B\!\left(\tfrac{p+1}{2},\tfrac12\right).
\label{eq:quarter}
\end{equation}

\textbf{Transverse profile.} At a fixed bath state, $M_b$ is a constant along any curve in the $(x_0,y_0)$ plane. It shifts $M$ and leaves the minimum and the slope unchanged. For several modes the bath parts add.

\subsection*{7. Slices at fixed total energy}

Fix $H=E>0$ and take one bath mode. Label the points of the energy surface by $(x_0,y_0,\varphi)$. The amplitude then follows from (\ref{eq:H}):
\begin{equation}
A^2=A_*^2-\frac{2\lambda x_0y_0}{\omega},\qquad A_*^2=\frac{2E}{\hbar\omega}.
\label{eq:A}
\end{equation}
Now $M_b$ varies with $x_0$. At fixed $y_0$ and $\varphi$, (\ref{eq:Mb}) gives $\partial M_b/\partial x_0=(pM_b/A)\,\partial A/\partial x_0$, and (\ref{eq:A}) gives $\partial A/\partial x_0=-\lambda y_0/(\omega A)$. Thus
\begin{equation}
\frac{\partial M_b}{\partial x_0}=-\frac{p\lambda y_0}{\omega A^2}\,M_b .
\label{eq:bathslope}
\end{equation}
On $W^s$ the amplitude is $A_*>0$, so this slope is finite and continuous nearby. Taking $R=S|y_0|^p+M_b$ in (\ref{eq:F}) shows that the strict local minimum and the unbounded slope survive on the energy surface. With several modes, the same step applies when the other amplitudes are fixed and the remaining one is positive.

\subsection*{8. The outer barrier of a CH$_4^+$ roaming region}

Consider a Chesnavich-type model of CH$_4^+$ in a methane process plasma. The ion is isolated during the time window. An H atom moves at distance $r$ from a CH$_3^+$ core, with reduced mass $\mu$ and conserved orbital angular momentum $L$. At the distances considered the interaction is taken as isotropic, $-C/r^4$. Rotation of the core is left out. The radial potential is
\begin{equation}
V(r)=\frac{L^2}{2\mu r^2}-\frac{C}{r^4}.
\end{equation}
The condition $V'(r_*)=-L^2/(\mu r_*^3)+4C/r_*^5=0$ gives
\begin{equation}
r_*=\frac{2\sqrt{C\mu}}{L},\qquad V(r_*)=\frac{C}{r_*^4}.
\label{eq:rs}
\end{equation}
Inserting $L^2/\mu=4C/r_*^2$ into the next derivatives gives
\begin{equation}
V''(r_*)=\frac{12C-20C}{r_*^6}=-\frac{8C}{r_*^6},\qquad
V'''(r_*)=\frac{-48C+120C}{r_*^7}=\frac{72C}{r_*^7}.
\label{eq:derivs}
\end{equation}
So $r_*$ is a barrier top. In this model the roaming region lies on its inner side, $r<r_*$, and the separating fragments lie on its outer side.

Keep $V$ to second order about $r_*$ and define
\begin{equation}
\lambda=\sqrt{\frac{8C}{\mu r_*^6}},\qquad
\ell=\sqrt{\frac{\hbar}{\mu\lambda}},\qquad
\rho=\frac{r-r_*}{\ell},\qquad \eta=\frac{\ell p_r}{\hbar}.
\label{eq:lam}
\end{equation}
The radial energy above the barrier is then
\begin{equation}
\frac{p_r^2}{2\mu}-\frac{\mu\lambda^2}{2}(r-r_*)^2
=\frac{\hbar\lambda}{2}\left(\eta^2-\rho^2\right)=\hbar\lambda xy,
\end{equation}
by (\ref{eq:rot}). This is the saddle term of (\ref{eq:H}).

At late times $\rho\approx x_0e^{\lambda t}/\sqrt2$ when $x_0\neq0$. In the linear flow, $x_0>0$ leads to fragments and $x_0<0$ leads into the roaming region. The descriptor's singular minimum at $x_0=0$ is the boundary between these fates.

\subsection*{9. Numerical illustration}

\textbf{Inputs.} The charge--induced-dipole form $C=e^2\alpha'/(8\pi\varepsilon_0)$ is used with an assumed polarisability volume $\alpha'=$ 0.7 \AA$^3$. The atomic masses are 1.008 amu for H and 12.011 amu for C, and the core mass is taken as their sum for CH$_3$. The angular momentum is $L=$ 15 $\hbar$. The core has one harmonic mode with an assumed period of 30 fs, and its amplitude on $W^s$ is $A_*=$ 1. The descriptor has $p=$ 0.5 and $\tau=$ 300 fs.

\textbf{Saddle.} Equations (\ref{eq:rs}) and (\ref{eq:lam}) give $r_*=$ 4.50 \AA, a barrier of 12.3 meV above the separated fragments at rest, $\lambda=$ 7.04 ps$^{-1}$ and $\ell=$ 0.977 \AA. Hence $\lambda\tau=$ 2.11.

\textbf{Range of the linear flow.} Take $y_0=$ 0.01 and $0\le x_0\le$ 0.01. Both coordinates are non-negative, so throughout the window $|r-r_*|\le\delta$ with $\delta=\ell y_0e^{\lambda\tau}/\sqrt2=$ 0.0572 \AA. By (\ref{eq:derivs}), the quadratic term of the force divided by the linear one has at most the magnitude $9\delta/(2r_*)=$ 0.0572.

\textbf{Saddle part.} The dimensionless descriptor $m=\lambda^{1-p}M$ has the saddle part $m_s=(2/p)\sinh(p\lambda\tau)\,(|x_0|^p+|y_0|^p)$.

\begin{center}
\begin{tabular}{lll}
$x_0$ & $m_s$ & $\partial m_s/\partial x_0$\\
\hline
0.01 & 1.01 & 25.3\\
0.001 & 0.666 & 80.0\\
0.0001 & 0.556 & 253\\
0 & 0.506 & unbounded
\end{tabular}
\end{center}

\textbf{Bath part.} The window spans 20 periods of the core mode, so (\ref{eq:quarter}) applies and gives $m_b=$ 35.2 on $W^s$. This exceeds every $m_s$ in the table. At fixed total energy, however, (\ref{eq:bathslope}) gives a bath slope of magnitude 0.00591 at $x_0=0$, smaller than every saddle slope in the table. At each tabulated $x_0>0$ the total $m_s+m_b$ on the energy surface is larger than at $x_0=0$. The minimum at $x_0=0$ therefore still marks the boundary between escape and return to the roaming region in this model.